# Decay of superlattice composition satellites under Gaussian interdiffusion: a numerical check

```python
"""
Result under test: Gaussian interdiffusion of standard deviation s multiplies
the kinematic intensity of composition satellite n of a superlattice with
period D by R_n = exp(-4 pi^2 n^2 s^2 / D^2), for uniform plane spacing.

Symbols: c = HfO2 fraction of a cation plane, d = cation-plane spacing,
k = 2 pi n / D, G = 2 pi / d (the 002 reflection of a fluorite lattice),
q = scattering vector, eta = relative spacing difference HfO2 minus ZrO2,
K = interdiffusion coefficient, with s^2 = 2 K t.
Lengths are in nm, times in s, scattering amplitudes in electrons.
Material parameters are rough typical values; atomic numbers stand in for
the angle-dependent atomic form factors.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import erf

# Inputs of the example
d = 0.255
planes, hf_planes, periods = 20, 8, 20
s = 0.5
anneal_time = 3600.0
mismatch, poisson = -0.007, 0.30
wavelength = 0.154
u2_cold, T_cold, T_hot = 5.0e-5, 300.0, 1300.0
diffusivity_ratio = 3.0
lateral_size = 100.0
Z_HF, Z_ZR, Z_O = 72, 40, 8

D = planes * d
n = np.arange(1, 5)
k = 2 * np.pi * n / D
G = 2 * np.pi / d
R = np.exp(-4 * np.pi**2 * n**2 * s**2 / D**2)
sharp = np.zeros(planes)
sharp[:hf_planes] = 1.0
mean_c = sharp.mean()
contrast = Z_HF - Z_ZR
area = 2 * d**2  # area per cation in a fluorite (001) plane
r_e = physical_constants["classical electron radius"][0] * 1e9
offsets = np.arange(-60, 61)


def kernel(width):
    weights = np.exp(-(offsets * d)**2 / (2 * width**2))
    return weights / weights.sum()


def blur(c, width):
    return sum(w * np.roll(c, m) for w, m in zip(kernel(width), offsets))


def composition_power(c):
    positions = d * np.arange(len(c))
    return np.abs(np.exp(-1j * np.outer(k, positions)) @ c)**2


def amplitude(c, q, eta_value=0.0):
    """Scattering amplitude of one period, cation and oxygen planes."""
    pair_mean = 0.5 * (c + np.roll(c, -1))
    spacing = d * (1 + eta_value * (pair_mean - c.mean()))
    z = np.concatenate(([0.0], np.cumsum(spacing)[:-1]))
    cations = np.sum((Z_ZR + contrast * c) * np.exp(-1j * q * z))
    oxygen = 2 * Z_O * np.sum(np.exp(-1j * q * (z + spacing / 2)))
    return cations + oxygen


def intensity_ratio(after, before, q_values, eta_value=0.0):
    return np.array([abs(amplitude(after, q, eta_value)
                         / amplitude(before, q, eta_value))**2
                     for q in q_values])


# Continuous profile: quadrature of the error-function solution
layer = hf_planes * d


def smooth_profile(z):
    images = D * np.arange(-3, 4)
    root = np.sqrt(2) * s
    return 0.5 * np.sum(erf((z - images) / root)
                        - erf((z - layer - images) / root))


def fourier_integral(function, upper, wave):
    real = quad(lambda z: function(z) * np.cos(wave * z), 0, upper)[0]
    imag = quad(lambda z: function(z) * np.sin(wave * z), 0, upper)[0]
    return real - 1j * imag


R_quad = np.array([abs(fourier_integral(smooth_profile, D, wave)
                       / fourier_integral(lambda z: 1.0, layer, wave))**2
                   for wave in k])
assert np.allclose(R_quad, R, rtol=1e-5, atol=0)

# Atomic planes, including the oxygen planes
mixed = blur(sharp, s)
R_atoms = intensity_ratio(mixed, sharp, G + k)
assert np.allclose(R_atoms, R, rtol=1e-8, atol=0)
# An already rough starting profile obeys the same factor for added width
assert np.allclose(intensity_ratio(blur(mixed, s), mixed, G + k), R,
                   rtol=1e-7, atol=0)

# Sampling of a narrow Gaussian: direct sum against Poisson summation
narrow = d / 2
direct = np.array([np.sum(kernel(narrow) * np.cos(wave * d * offsets))
                   for wave in k])
alias = G * np.arange(-5, 6)
poisson_sum = np.array([np.exp(-narrow**2 * (wave + alias)**2 / 2).sum()
                        for wave in k])
poisson_sum /= np.exp(-narrow**2 * alias**2 / 2).sum()
assert np.allclose(direct, poisson_sum, rtol=1e-10, atol=0)
narrow_excess = direct**2 / np.exp(-k**2 * narrow**2) - 1
alias_size = np.exp(-2 * np.pi**2 * s**2 / d**2 * (1 - 2 * n[-1] / planes))

# Nearest-plane hopping: matrix exponential against its dispersion law
identity = np.eye(planes)
hop_matrix = (np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
              - 2 * identity)
hopped = expm(hop_matrix * s**2 / (2 * d**2)) @ sharp
R_hop = composition_power(hopped) / composition_power(sharp)
hop_law = np.exp(-2 * s**2 / d**2 * (1 - np.cos(k * d)))
assert np.allclose(R_hop, hop_law, rtol=1e-8, atol=0)
assert np.all(R_hop > R)


# Diffusion equation on a fine grid, constant or composition-dependent K
def diffuse(log_ratio):
    points, steps = 200, 2000
    c = np.zeros(points)
    c[:points * hf_planes // planes] = 1.0
    start = np.abs(np.fft.fft(c)[n])**2
    step = (s**2 / 2) / steps / (D / points)**2
    for _ in range(steps):
        right = np.roll(c, -1)
        mobility = np.exp(log_ratio * (0.5 * (c + right) - mean_c))
        flow = mobility * (right - c)
        c = c + step * (flow - np.roll(flow, 1))
    return np.abs(np.fft.fft(c)[n])**2 / start


# Grid and time-step errors are below 2 percent at the highest order
assert np.allclose(diffuse(0.0), R, rtol=0.02, atol=0)
R_variable = diffuse(np.log(diffusivity_ratio))

# Coherent strain: normal stress is zero, in-plane spacing is common
lame = poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = 1 / (2 * (1 + poisson))
eta = mismatch + 2 * lame * mismatch / (lame + 2 * shear)
assert np.isclose(eta, mismatch * (1 + poisson) / (1 - poisson))
weak = mean_c + 1e-4 * (sharp - mean_c)
weak_mixed = blur(weak, s)
mean_f = Z_ZR + contrast * mean_c
for sign in (1, -1):
    waves = sign * k
    # Small modulation: strain leaves the attenuation factor unchanged
    assert np.allclose(intensity_ratio(weak_mixed, weak, G + waves, eta),
                       R, rtol=5e-3, atol=0)
    bracket = contrast - (G + waves) * eta * d / 2 / np.tan(waves * d / 2) \
        * (mean_f - 2 * Z_O * np.cos(waves * d / 2))
    measured = np.array([abs(amplitude(weak, G + w, eta)) for w in waves])
    measured /= np.sqrt(composition_power(weak))
    assert np.allclose(measured, np.abs(bracket), rtol=5e-3, atol=0)
R_plus = intensity_ratio(mixed, sharp, G + k, eta)
R_minus = intensity_ratio(mixed, sharp, G - k, eta)
R_low = intensity_ratio(mixed, sharp, k, eta)
asymmetry = abs(amplitude(sharp, G + k[0], eta)
                / amplitude(sharp, G - k[0], eta))**2


# Finite stack with no flux through either end
def finite_ratio(period_profile):
    stack = np.tile(period_profile, periods)
    padded = np.pad(stack, 60, mode="symmetric")
    after = np.convolve(padded, kernel(s), mode="valid")
    return composition_power(after) / composition_power(stack)


R_ends = finite_ratio(sharp)
R_midlayer = finite_ratio(np.roll(sharp, -hf_planes // 2))
assert np.allclose(R_midlayer, R, rtol=1e-7, atol=0)


# Multiple reflection between planes, without the refraction shift
def reflected(c, q, strength=1.0):
    unit = strength * wavelength * r_e / (area * q * wavelength / (4 * np.pi))
    sheets = np.empty(2 * planes)
    sheets[0::2] = unit * (Z_ZR + contrast * c)
    sheets[1::2] = unit * 2 * Z_O
    phase = np.exp(1j * q * d / 2)
    total = 0j
    for g in np.tile(sheets, periods)[::-1]:
        below = total * phase
        total = -1j * g + (1 - g**2) * below / (1 + 1j * g * below)
    return abs(total), unit


for profile in (sharp, mixed):
    for q in G + k:
        value, unit = reflected(profile, q, 1e-3)
        single = unit * periods * abs(amplitude(profile, q))
        assert np.isclose(value, single, rtol=1e-4, atol=0)
R_multiple = np.array([(reflected(mixed, q)[0] / reflected(sharp, q)[0])**2
                       for q in G + k])
main_peak = reflected(sharp, G)[0]**2
first_satellite = reflected(sharp, G + k[0])[0]**2

# Hot measurement after annealing compared with a cold one before it
u2_hot = u2_cold * T_hot / T_cold
R_thermal = R * np.exp(-(G + k)**2 * (u2_hot - u2_cold))

# Random site occupation: coherent satellite plus diffuse alloy scattering
rng = np.random.default_rng(7)
atoms = 50
probability = np.clip(mixed, 0, 1)
draws = rng.binomial(atoms, probability, size=(40000, planes)) / atoms
wave_phase = np.exp(-1j * k[2] * d * np.arange(planes))
sampled = np.mean(np.abs(draws @ wave_phase)**2)
variance = np.sum(probability * (1 - probability))
expected = composition_power(mixed)[2] + variance / atoms
# Sampling error is about half a percent
assert np.isclose(sampled, expected, rtol=0.03)
coherent_atoms = lateral_size**2 / area
diffuse_share = variance / (coherent_atoms * periods
                            * composition_power(mixed))

# Diffusivity, recovered from the independently computed first satellite
K = -np.log(R_quad[0]) * D**2 / (8 * np.pi**2 * anneal_time)
assert np.isclose(K, s**2 / (2 * anneal_time), rtol=1e-4)


def row(label, values):
    print(label + ": " + " ".join(f"{value:.4g}" for value in values))


def effect(label, values):
    row(label + ", n=1..4", values)
    error = 100 * (np.log(values[0]) / np.log(R[0]) - 1)
    print(f"  error in K inferred from n=1: {error:+.2f} %")


print(f"Cation-plane spacing d: {d:.3f} nm")
print(f"HfO2 / ZrO2 planes per period: {hf_planes} / {planes - hf_planes}")
print(f"Period D: {D:.2f} nm; number of periods: {periods}")
print(f"Broadening s: {s:.2f} nm; anneal time: {anneal_time:.0f} s")
print(f"Atomic numbers Hf, Zr, O: {Z_HF}, {Z_ZR}, {Z_O}")
row("Initial |c_n|^2, n=1..4", composition_power(sharp) / planes**2)
row("Final |c_n|^2, n=1..4", composition_power(mixed) / planes**2)
row("Exponent -ln R_n, n=1..4", -np.log(R))
row("Formula R_n, n=1..4", R)
row("Quadrature R_n, n=1..4", R_quad)
row("Atomic-plane sum R_n, n=1..4", R_atoms)
print(f"Interdiffusion coefficient K: {K:.3e} nm^2/s")
print(f"The same K: {K * 1e-14:.3e} cm^2/s")
print(f"Leading alias at n=4, relative amplitude: {alias_size:.1e}")
print(f"Intensity excess for s=d/2, n=4: {100 * narrow_excess[3]:.2f} %")
effect("Hopping R_n", R_hop)
print(f"Lattice mismatch: {100 * mismatch:.2f} %; Poisson: {poisson:.2f}")
print(f"Spacing difference eta: {100 * eta:.2f} %")
print(f"Initial intensity ratio of +1 to -1 at 002: {asymmetry:.3f}")
effect("Strained R_n, 002 +n side", R_plus)
effect("Strained R_n, 002 -n side", R_minus)
effect("Strained R_n, low angle", R_low)
print(f"K(HfO2)/K(ZrO2) in variable-K model: {diffusivity_ratio:.1f}")
effect("Variable-K R_n", R_variable)
effect("R_n, stack ending at interfaces", R_ends)
row("R_n, stack ending at mid-layer, n=1..4", R_midlayer)
print(f"X-ray wavelength: {wavelength:.3f} nm")
print(f"Initial 002 peak reflectivity: {100 * main_peak:.3f} %")
print(f"Initial +1 satellite reflectivity: {100 * first_satellite:.4f} %")
effect("Multiple-scattering R_n", R_multiple)
print(f"Cold, hot temperatures: {T_cold:.0f}, {T_hot:.0f} K")
print(f"Cold, hot <u^2>: {u2_cold:.2e}, {u2_hot:.2e} nm^2")
effect("Hot-to-cold apparent R_n", R_thermal)
print(f"Lateral coherent size: {lateral_size:.0f} nm")
row("Diffuse/satellite peak ratio, n=1..4", diffuse_share)
print("PASS")
```

It prints:

```
Cation-plane spacing d: 0.255 nm
HfO2 / ZrO2 planes per period: 8 / 12
Period D: 5.10 nm; number of periods: 20
Broadening s: 0.50 nm; anneal time: 3600 s
Atomic numbers Hf, Zr, O: 72, 40, 8
Initial |c_n|^2, n=1..4: 0.0924 0.009045 0.004191 0.006545
Final |c_n|^2, n=1..4: 0.06323 0.001983 0.0001378 1.511e-05
Exponent -ln R_n, n=1..4: 0.3795 1.518 3.415 6.071
Formula R_n, n=1..4: 0.6842 0.2192 0.03287 0.002308
Quadrature R_n, n=1..4: 0.6842 0.2192 0.03287 0.002308
Atomic-plane sum R_n, n=1..4: 0.6842 0.2192 0.03287 0.002308
Interdiffusion coefficient K: 3.472e-05 nm^2/s
The same K: 3.472e-19 cm^2/s
Leading alias at n=4, relative amplitude: 1.7e-20
Intensity excess for s=d/2, n=4: 7.71 %
Hopping R_n, n=1..4: 0.6864 0.2303 0.04202 0.004926
  error in K inferred from n=1: -0.82 %
Lattice mismatch: -0.70 %; Poisson: 0.30
Spacing difference eta: -1.30 %
Initial intensity ratio of +1 to -1 at 002: 3.192
Strained R_n, 002 +n side, n=1..4: 0.6956 0.2526 0.01741 0.002693
  error in K inferred from n=1: -4.36 %
Strained R_n, 002 -n side, n=1..4: 0.6778 0.1783 0.03795 0.001772
  error in K inferred from n=1: +2.48 %
Strained R_n, low angle, n=1..4: 0.6847 0.2228 0.03152 0.00241
  error in K inferred from n=1: -0.17 %
K(HfO2)/K(ZrO2) in variable-K model: 3.0
Variable-K R_n, n=1..4: 0.658 0.07987 0.1172 0.0001541
  error in K inferred from n=1: +10.29 %
R_n, stack ending at interfaces, n=1..4: 0.6914 0.2322 0.04151 0.005221
  error in K inferred from n=1: -2.75 %
R_n, stack ending at mid-layer, n=1..4: 0.6842 0.2192 0.03287 0.002308
X-ray wavelength: 0.154 nm
Initial 002 peak reflectivity: 2.600 %
Initial +1 satellite reflectivity: 0.1675 %
Multiple-scattering R_n, n=1..4: 0.6845 0.2192 0.03287 0.002308
  error in K inferred from n=1: -0.09 %
Cold, hot temperatures: 300, 1300 K
Cold, hot <u^2>: 5.00e-05, 2.17e-04 nm^2
Hot-to-cold apparent R_n, n=1..4: 0.612 0.1939 0.02876 0.001995
  error in K inferred from n=1: +29.40 %
Lateral coherent size: 100 nm
Diffuse/satellite peak ratio, n=1..4: 5.619e-08 1.792e-06 2.579e-05 0.0002352
PASS
```
